# Adjoint gradient of the squared image error for all mask pixels: test program

```python
# RESULT UNDER TEST
# Image I = sum_k w_k |E_k|^2, with E_k = h_k (*) m (periodic convolution),
# error F = sum_x (I - T)^2. For a real mask m its gradient is
#   g = 4 Re IFFT[ sum_k w_k conj(H_k) FFT((I - T) E_k) ],
# and image plus gradient cost twice the FFTs of the image alone.
# m: pixel transmissions, T: target image, H_k: Fourier transform of kernel h_k,
# w_k: kernel weights. Scalar thin-mask imaging; lengths are at wafer scale.
import time
import numpy as np

rng = np.random.default_rng(7)
wavelength, NA = 193.0, 0.85              # nm, dimensionless
sigma_in, sigma_out = 0.5, 0.8            # annular source radii in pupil units
defocus, coma = 100.0, 0.05               # nm, waves
N, pixel = 64, 20.0                       # pixels per side, nm
period = N * pixel
n_max = int(np.floor((1 + sigma_out) * NA * period / wavelength))
harm = np.arange(-n_max, n_max + 1)       # range covers all mask harmonics that can pass

# Source points on a half-offset square grid, all of equal weight
line = (np.arange(-10, 10) + 0.5) * 0.1
sx, sy = [a.ravel() for a in np.meshgrid(line, line, indexing="ij")]
inside = (np.hypot(sx, sy) > sigma_in) & (np.hypot(sx, sy) < sigma_out)
sx, sy = sx[inside], sy[inside]
n_source = len(sx)


def pupil(ux, uy):
    """Circular pupil with defocus and coma; coordinates in units of NA/wavelength."""
    rho2 = ux**2 + uy**2
    root = np.sqrt(np.clip(1 - NA**2 * rho2, 0, None))
    waves = defocus / wavelength * (root - 1) + coma * (3 * rho2 - 2) * ux
    return np.where(rho2 <= 1, np.exp(2j * np.pi * waves), 0)


u = harm * wavelength / (NA * period)
P = pupil(u[None, :, None] + sx[:, None, None],
          u[None, None, :] + sy[:, None, None])

# Reference road: explicit Abbe sum, pixel integrals by quadrature, no FFT
nodes, gl_weights = np.polynomial.legendre.leggauss(10)
pixel_integral = np.exp(-1j * np.pi * np.outer(harm, nodes) / N) @ gl_weights / 2
wave = np.exp(2j * np.pi * np.outer(np.arange(N), harm) / N)
to_harm = pixel_integral[:, None] * wave.conj().T / N


def abbe_image(mask):
    spectrum = to_harm @ mask @ to_harm.T
    fields = wave @ (P * spectrum) @ wave.T
    return np.sum(fields.real**2 + fields.imag**2, axis=0) / n_source


def abbe_error(mask):
    return np.sum((abbe_image(mask) - T)**2)


def five_point(func, mask, direction, h=0.5):
    """Directional derivative; free of truncation error for a quartic."""
    f = [func(mask + s * h * direction) for s in (-2, -1, 1, 2)]
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * h)


# Coherent kernels from the singular value decomposition
B = np.sinc(harm / N)
A = (P * np.outer(B, B)).reshape(n_source, -1) / np.sqrt(n_source)
_, singular, Vh = np.linalg.svd(A, full_matrices=False)
keep = singular**2 > 1e-13 * singular[0]**2
w = singular[keep]**2
n_full = len(w)
H = np.zeros((n_full, N, N), complex)
H[:, (harm % N)[:, None], (harm % N)[None, :]] = Vh[keep].reshape(
    n_full, len(harm), len(harm))

fft_count = 0


def fft(a, inverse=False):
    global fft_count
    fft_count += a.size // N**2
    return np.fft.ifft2(a) if inverse else np.fft.fft2(a)


def forward(mask, K):
    E = fft(H[:K] * fft(mask), inverse=True)
    return np.einsum("k,kxy->xy", w[:K], E.real**2 + E.imag**2), E


def adjoint(residual, E, K, kernels_conj):
    back = fft(residual * E)
    return 4 * fft(np.einsum("k,kxy,kxy->xy", w[:K], kernels_conj[:K], back),
                   inverse=True)


Hc = H.conj()

# Target: an L-shaped feature and a bar; the starting mask equals the target
T = np.zeros((N, N))
T[14:50, 12:20] = 1
T[42:50, 12:40] = 1
T[14:34, 32:40] = 1
m = T.copy()

# Forward image by both roads
I, E = forward(m, n_full)
I_ref = abbe_image(m)
image_gap = np.max(np.abs(I - I_ref))
assert image_gap < 1e-10
assert np.max(np.abs(abbe_image(np.ones((N, N))) - 1)) < 1e-10
r = I - T
F0 = np.sum(r**2)

# Gradient against differences of the reference image error
G = adjoint(r, E, n_full, Hc)
g = G.real
g_max = np.max(np.abs(g))
named = {"outer corner of L": (49, 12), "inner corner of L": (41, 20),
         "end of bar": (14, 36), "middle of gap": (24, 26)}
pixels = list(named.values()) + [tuple(q) for q in rng.integers(0, N, (26, 2))]
fd = []
for q in pixels:
    delta = np.zeros((N, N))
    delta[q] = 1
    fd.append(five_point(abbe_error, m, delta))
fd = np.array(fd)
g_at = np.array([g[q] for q in pixels])
gradient_gap = np.max(np.abs(fd - g_at)) / g_max
assert gradient_gap < 1e-8

# Real-space correlation with the conjugate kernels
h_real = np.fft.ifft2(H)
for q in pixels[:6]:
    shifted = np.roll(h_real, q, axis=(1, 2))
    direct = 4 * np.einsum("k,kxy,xy,kxy->", w, shifted.conj(), r, E).real
    assert abs(direct - g[q]) < 1e-9 * g_max

# A missing conjugate must be caught
g_wrong = adjoint(r, E, n_full, H).real
wrong_gap = np.linalg.norm(g_wrong - g) / np.linalg.norm(g)
wrong_at = np.array([g_wrong[q] for q in pixels])
assert np.max(np.abs(wrong_at - fd)) > 1e-3 * g_max

# Complex mask, complex direction
mc = m * np.exp(1j * rng.uniform(0, 2, (N, N)))
dc = 0.1 * (rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N)))
Ic, Ec = forward(mc, n_full)
Gc = adjoint(Ic - T, Ec, n_full, Hc)
slope_c = np.sum(Gc.conj() * dc).real
fd_c = five_point(abbe_error, mc, dc)
assert abs(slope_c - fd_c) < 1e-8 * np.linalg.norm(Gc) * np.linalg.norm(dc)

# Truncated kernel sets: intensity bound, gradient error, own exact gradient
mean_m2 = np.mean(m**2)
table = []
d = 0.1 * rng.normal(size=(N, N))
for K in (5, 10, 24, 48):
    IK, EK = forward(m, K)
    gK = adjoint(IK - T, EK, K, Hc).real
    lost = I_ref - IK
    bound = w[K] * mean_m2
    assert lost.min() > -1e-10 and lost.max() <= bound + 1e-10
    own = five_point(lambda x: np.sum((forward(x, K)[0] - T)**2), m, d)
    assert abs(own - np.sum(gK * d)) < 1e-8 * np.linalg.norm(gK) * np.linalg.norm(d)
    table.append((K, lost.max(), bound, np.linalg.norm(gK - g) / np.linalg.norm(g)))

# Two axial mask harmonics: n = 11 beyond the cut-off is invisible, n = 9 inside is not
x = np.arange(N)[:, None] * np.ones((1, N))
changes = {}
for n in (9, 11):
    ripple = 0.1 * np.cos(2 * np.pi * n * x / N)
    changes[n] = np.max(np.abs(abbe_image(m + ripple) - I_ref))
assert changes[11] < 1e-10 and changes[9] > 1e-4

# Exact line search along the negative gradient
D = np.fft.ifft2(H * np.fft.fft2(-g))
I1 = 2 * np.einsum("k,kxy->xy", w, (E.conj() * D).real)
I2 = np.einsum("k,kxy->xy", w, np.abs(D)**2)
quartic = np.array([np.sum(I2**2), 2 * np.sum(I1 * I2),
                    np.sum(I1**2 + 2 * r * I2), 2 * np.sum(r * I1), F0])
assert abs(quartic[3] + np.sum(g**2)) < 1e-9 * np.sum(g**2)
roots = np.roots(np.polyder(quartic))
real_roots = roots[np.abs(roots.imag) < 1e-9 * (1 + np.abs(roots))].real
t_best = real_roots[np.argmin(np.polyval(quartic, real_roots))]
F_pred = np.polyval(quartic, t_best)
m_new = m - t_best * g
F_new = abbe_error(m_new)
assert abs(F_pred - F_new) < 1e-8 * F0 and F_new < F0 and t_best > 0
for t in (0.5 * t_best, 2 * t_best):
    F_t = abbe_error(m - t * g)
    assert abs(np.polyval(quartic, t) - F_t) < 1e-8 * max(F0, F_t)
    assert F_t > F_new

# Cost: counted transforms and measured time
K = 24
fft_count = 0
I_K, E_K = forward(m, K)
count_image = fft_count
adjoint(I_K - T, E_K, K, Hc)
count_both = fft_count
assert count_both == 2 * count_image
t_image, t_both = [], []
for _ in range(60):
    t0 = time.perf_counter()
    I_K, E_K = forward(m, K)
    t1 = time.perf_counter()
    adjoint(I_K - T, E_K, K, Hc)
    t2 = time.perf_counter()
    t_image.append(t1 - t0)
    t_both.append(t2 - t0)
time_ratio = min(t_both) / min(t_image)
assert time_ratio < 5      # loose: run times depend on machine and load
count_fd = (N**2 + 1) * count_image

print(f"wavelength = {wavelength:.0f} nm, NA = {NA}")
print(f"annular source radii = {sigma_in} to {sigma_out} (pupil units)")
print(f"defocus = {defocus:.0f} nm, coma coefficient = {coma} waves")
print(f"grid = {N} x {N} pixels, pixel = {pixel:.0f} nm, period = {period:.0f} nm")
print(f"source points = {n_source}, kernels in full set = {n_full}")
print("largest kernel weights w1..w4 =", np.round(w[:4], 3))
print(f"sum of kernel weights = {w.sum():.3f}")
print(f"mean squared transmission = {mean_m2:.5f}")
print(f"largest image gap, kernels vs Abbe sum = {image_gap:.1e}")
print(f"starting error F = {F0:.4f} (dimensionless)")
print(f"largest |gradient| = {g_max:.5f} per unit transmission")
print("pixel (row, column): residual, gradient adjoint, gradient differences")
for i, (name, q) in enumerate(named.items()):
    print(f"  {name} {q}: {r[q]:+.5f}, {g[q]:+.8f}, {fd[i]:+.8f}")
print(f"pixels tested = {len(pixels)}, largest gap / largest |g| = {gradient_gap:.1e}")
print(f"relative gradient error if conjugate is missing (depends on arbitrary kernel phases) = {wrong_gap:.4f}")
print(f"complex mask slope: adjoint {slope_c:.8f}, differences {fd_c:.8f}")
print("K: largest intensity loss, its bound, relative gradient error (all at the starting mask)")
for row in table:
    print(f"  {row[0]}: {row[1]:.3e}, {row[2]:.3e}, {row[3]:.3e}")
cutoff = wavelength / (NA * (1 + sigma_out))
print(f"cut-off mask pitch = {cutoff:.1f} nm")
for n, change in changes.items():
    print(f"ripple 0.1, pitch {period / n:.1f} nm: largest image change = {change:.1e}")
print(f"best step along -g = {t_best:.5f}")
print(f"error after step: quartic {F_pred:.6f}, Abbe sum {F_new:.6f}")
print(f"error reduction = {100 * (1 - F_new / F0):.2f} %")
print(f"transmission after step = {m_new.min():.4f} to {m_new.max():.4f}")
print(f"FFTs with K = {K}: image {count_image}, image + gradient {count_both}")
print(f"FFTs for one-sided differences = {count_fd}")
print(f"FFT ratio, differences / adjoint road = {count_fd / count_both:.1f}")
print(f"measured time ratio, (image + gradient) / image = {time_ratio:.2f}")
print(f"stored field values for K = {K}: {E_K.size} complex numbers")
print("ALL CHECKS PASSED")
```

Running it gives:

```
wavelength = 193 nm, NA = 0.85
annular source radii = 0.5 to 0.8 (pupil units)
defocus = 100 nm, coma coefficient = 0.05 waves
grid = 64 x 64 pixels, pixel = 20 nm, period = 1280 nm
source points = 128, kernels in full set = 128
largest kernel weights w1..w4 = [39.612 14.936 14.822  5.134]
sum of kernel weights = 97.407
mean squared transmission = 0.14844
largest image gap, kernels vs Abbe sum = 1.9e-15
starting error F = 192.1298 (dimensionless)
largest |gradient| = 1.19808 per unit transmission
pixel (row, column): residual, gradient adjoint, gradient differences
  outer corner of L (49, 12): -0.83399, -0.29659028, -0.29659028
  inner corner of L (41, 20): +0.42569, -0.55190930, -0.55190930
  end of bar (14, 36): -0.73376, -0.62984149, -0.62984149
  middle of gap (24, 26): +0.06642, -0.12027269, -0.12027269
pixels tested = 30, largest gap / largest |g| = 7.3e-14
relative gradient error if conjugate is missing (depends on arbitrary kernel phases) = 0.5920
complex mask slope: adjoint 2.02985108, differences 2.02985108
K: largest intensity loss, its bound, relative gradient error (all at the starting mask)
  5: 3.018e-02, 3.432e-01, 2.771e-02
  10: 8.405e-03, 9.507e-02, 1.268e-02
  24: 2.756e-03, 2.622e-02, 3.707e-03
  48: 1.186e-03, 9.299e-03, 1.868e-03
cut-off mask pitch = 126.1 nm
ripple 0.1, pitch 142.2 nm: largest image change = 1.4e-02
ripple 0.1, pitch 116.4 nm: largest image change = 7.8e-16
best step along -g = 0.33877
error after step: quartic 98.536282, Abbe sum 98.536282
error reduction = 48.71 %
transmission after step = -0.0075 to 1.4059
FFTs with K = 24: image 25, image + gradient 50
FFTs for one-sided differences = 102425
FFT ratio, differences / adjoint road = 2048.5
measured time ratio, (image + gradient) / image = 2.07
stored field values for K = 24: 98304 complex numbers
ALL CHECKS PASSED
```
